# An Electron Bound to a Point Charge at an Impenetrable Interface: verification in Python

```python
# RESULT UNDER TEST: an electron confined to z > 0 by an impenetrable wall,
# attracted by a point charge on that wall, is bound by exactly 1/4 of the
# bulk-donor energy (isotropic mass, one permittivity everywhere, no field).
# Effective units: length a* = eps/m bohr, energy Ha* = m/eps^2 hartree.
# r = distance from the charge, mu = z/r, lam = dielectric image factor,
# slip = length d in the soft-wall condition psi = d * dpsi/dz at z = 0.
import numpy as np
import sympy as sp
from numpy.polynomial import Legendre
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import roots_laguerre, eval_genlaguerre, ai_zeros
from scipy.constants import physical_constants, k as k_boltz, e as e_charge


def levels(coupling, wall=True, low=0.0, m=0, kappa=0.6, field=0.0,
           slip=None, n_rad=20, n_ang=11):
    """Levels of -lap/2 + coupling(mu)/r + field*z for low < mu < 1.
    wall=True forces psi = 0 at mu = 0; m is the azimuthal number."""
    x, wx = roots_laguerre(50)           # x = 2*kappa*r, weight exp(-x)
    u, du = [], []
    for k in range(n_rad):
        norm = np.sqrt((k + 1.0) * (k + 2.0))
        lag = eval_genlaguerre(k, 2, x)
        dlag = -eval_genlaguerre(k - 1, 3, x) if k > 0 else 0 * x
        u.append(x * lag / norm)
        du.append(((1 - x / 2) * lag + x * dlag) / norm)
    u, du = np.array(u), np.array(du)
    rad_s = (u * wx) @ u.T / (2 * kappa)
    rad_t = (du * wx) @ du.T * 2 * kappa
    rad_2 = (u * wx / x**2) @ u.T * 2 * kappa
    rad_1 = (u * wx / x) @ u.T
    rad_r = (u * wx * x) @ u.T / (4 * kappa**2)

    t, wt = leggauss(60)
    mu = low + (1 - low) * (t + 1) / 2
    wt = wt * (1 - low) / 2
    s = 1 - mu**2
    f, df, edge = [], [], []
    for k in range(n_ang):
        poly = Legendre.basis(k, domain=[low, 1])
        p, dp = poly(mu), poly.deriv()(mu)
        edge.append(poly(low))
        if wall:
            dp = p + mu * dp
            p = mu * p
        f.append(s**(m / 2) * p)
        df.append(s**(m / 2) * (dp - m * mu * p / s))
    f, df, edge = np.array(f), np.array(df), np.array(edge)
    ang_s = (f * wt) @ f.T
    ang_l = (df * wt * s) @ df.T + (f * wt * m**2 / s) @ f.T
    ang_c = (f * wt * coupling(mu)) @ f.T
    ang_z = (f * wt * mu) @ f.T
    if slip is not None:                 # surface energy of the soft wall
        ang_c = ang_c + np.outer(edge, edge) / (2 * slip)
    ham = (np.kron(rad_t, ang_s) + np.kron(rad_2, ang_l)) / 2
    ham = ham + np.kron(rad_1, ang_c) + field * np.kron(rad_r, ang_z)
    over = np.kron(rad_s, ang_s)
    return eigh((ham + ham.T) / 2, (over + over.T) / 2, eigvals_only=True)


def plain(mu):
    return -np.ones_like(mu)


# Main result: same solver with and without the wall.
e_bulk = levels(plain, wall=False, low=-1.0)[0]
e_wall = levels(plain)[0]
assert abs(e_bulk + 1 / 2) < 1e-6
assert abs(e_wall + 1 / 8) < 1e-6
assert abs(e_wall / e_bulk - 1 / 4) < 1e-6

# Lowest levels (n = 2 is the ground level) and their orbital degeneracies.
counts = {2: 0, 3: 0, 4: 0}
for m in range(4):
    spectrum = levels(plain, m=m)
    for n in counts:
        hits = int(np.sum(abs(spectrum + 1 / (2 * n**2)) < 1e-4))
        counts[n] += hits * (1 if m == 0 else 2)
assert all(counts[n] == n * (n - 1) // 2 for n in counts)

# Laplacian of the trial function, by Cartesian differentiation.
X, Y, Z, K = sp.symbols("x y z kappa", positive=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
trial = Z * sp.exp(-K * R)
lap = sum(sp.diff(trial, q, 2) for q in (X, Y, Z))
assert sp.simplify(lap / trial - (K**2 - 4 * K / R)) == 0

# Half-space quadrature of the ground state and of the positivity identity.
P = sp.symbols("rho", positive=True)
RC = sp.sqrt(P**2 + Z**2)


def half_space(expr):
    t, w = leggauss(200)
    r, wr = 40 * (t + 1), 40 * w
    c, wc = leggauss(40)
    c, wc = (c + 1) / 2, wc / 2
    rr, cc = np.meshgrid(r, c, indexing="ij")
    val = sp.lambdify((P, Z), expr, "numpy")(rr * np.sqrt(1 - cc**2), rr * cc)
    return 2 * np.pi * np.sum(val * rr**2 * wr[:, None] * wc[None, :])


phi = Z * sp.exp(-RC / 2)
norm = half_space(phi**2)
mean_r = half_space(phi**2 * RC) / norm
mean_z = half_space(phi**2 * Z) / norm
mean_inv_r = half_space(phi**2 / RC) / norm
mean_inv_z = half_space(phi**2 / Z) / norm
assert abs(norm - 16 * np.pi) < 1e-7
assert abs(mean_r - 5) < 1e-7 and abs(mean_z - 15 / 4) < 1e-7
assert abs(mean_inv_r - 1 / 4) < 1e-7 and abs(mean_inv_z - 3 / 8) < 1e-7
factor = sp.exp(-RC / 5) * (1 + 3 * Z / 10)
psi = phi * factor
left = half_space((sp.diff(psi, P)**2 + sp.diff(psi, Z)**2) / 2
                  - psi**2 / RC + psi**2 / 8)
right = half_space(phi**2 * (sp.diff(factor, P)**2
                             + sp.diff(factor, Z)**2) / 2)
assert right > 0 and abs(left - right) < 1e-7 * right

# Energy derivatives give the same averages by a separate road.
h = 1e-4
slope_z = (levels(plain, field=h)[0] - levels(plain, field=-h)[0]) / (2 * h)
slope_inv = (levels(lambda q: -1 + h / q)[0]
             - levels(lambda q: -1 - h / q)[0]) / (2 * h)
assert abs(slope_z - mean_z) < 0.01
assert abs(slope_inv - mean_inv_z) < 0.001
d_small = 0.01
soft_shift = levels(plain, wall=False, slip=d_small)[0] - e_wall
assert abs(soft_shift / (-d_small / 16) - 1) < 0.10  # higher orders in d

# Example inputs: rough typical values for silicon and its oxide.
mass, eps_si, eps_ox = 0.30, 11.7, 3.9
mass_long, mass_tran = 0.92, 0.19
barrier_ev, mass_ox = 3.1, 0.5
field_mv_cm = 0.1
hartree = physical_constants["Hartree energy in eV"][0]
bohr_nm = physical_constants["Bohr radius"][0] * 1e9
ha_eff = hartree * mass / eps_si**2
a_eff = bohr_nm * eps_si / mass
lam = (eps_si - eps_ox) / (eps_si + eps_ox)

# Image potentials must satisfy both dielectric boundary conditions.
z0, rho0, step = 0.7, 1.3, 1e-4


def pot_si(z):
    return (1 / np.hypot(rho0, z - z0) + lam / np.hypot(rho0, z + z0)) / eps_si


def pot_ox(z):
    return 2 / (eps_si + eps_ox) / np.hypot(rho0, z - z0)


flux_si = eps_si * (pot_si(step) - pot_si(-step)) / (2 * step)
flux_ox = eps_ox * (pot_ox(step) - pot_ox(-step)) / (2 * step)
assert abs(pot_si(0) - pot_ox(0)) < 1e-12
assert abs(flux_si - flux_ox) < 1e-7

# Anisotropic mass: stretched coordinates make the kinetic term isotropic.
rel_z, rel_xy = mass_long / mass, mass_tran / mass


def stretched(mu, m_xy, m_z):
    return 1 / np.sqrt((1 - mu**2) / m_xy + mu**2 / m_z)


double = levels(lambda q: -stretched(q, 2.0, 2.0), kappa=0.8)[0]
assert abs(double - 2 * e_wall) < 1e-6


def images(mu):
    return -(1 + lam) + lam / (4 * mu)


def aniso(mu):
    return -stretched(mu, rel_xy, rel_z)


def both(mu):
    return (1 + lam) * aniso(mu) + lam * np.sqrt(rel_z) / (4 * mu)


decay_ox = np.sqrt(2 * mass_ox * barrier_ev / hartree)
depth_nm = bohr_nm / decay_ox
slip_nm = depth_nm * mass_ox / mass
field_v_nm = field_mv_cm / 10
field_eff = field_v_nm * a_eff / ha_eff
cases = {
    "images": dict(coupling=images, kappa=0.8),
    "aniso_bulk": dict(coupling=aniso, wall=False, low=-1.0, kappa=1.0),
    "aniso_wall": dict(coupling=aniso, kappa=0.8),
    "both": dict(coupling=both, kappa=1.0),
    "soft": dict(coupling=plain, wall=False, slip=slip_nm / a_eff),
    "field": dict(coupling=plain, field=field_eff, kappa=0.8),
}
energy = {}
for name, options in cases.items():
    energy[name] = levels(**options)[0]
    smaller = levels(n_rad=16, n_ang=8, **options)[0]
    assert abs(energy[name] - smaller) < 5e-4, name  # basis convergence

# One-parameter image estimate is an upper bound on the energy, and close.
image_trial = -(0.5 + 5 * lam / 16)**2 / 2
assert 0 <= image_trial - energy["images"] < 0.01

# Continuum edge in the field: Airy formula against finite differences.
edge_field = -ai_zeros(1)[0][0] * (field_eff**2 / 2)**(1 / 3)
dz = 0.02
zg = dz * np.arange(1, 2000)
edge_fd = eigh_tridiagonal(1 / dz**2 + field_eff * zg,
                           -np.ones(len(zg) - 1) / (2 * dz**2),
                           eigvals_only=True, select="i",
                           select_range=(0, 0))[0]
assert abs(edge_fd - edge_field) < 1e-3
bind_field = edge_field - energy["field"]
assert bind_field > -e_wall

bulk_ev, wall_ev = -e_bulk * ha_eff, -e_wall * ha_eff
kt = k_boltz / e_charge
balance = 10 * wall_ev / (mean_z * a_eff)
print("INPUTS (rough typical values)")
print(f"isotropic mass: {mass:.2f} electron masses")
print(f"relative permittivity, Si: {eps_si:.1f}; SiO2: {eps_ox:.1f}")
print(f"Si masses: long {mass_long:.2f}, transverse {mass_tran:.2f}")
print(f"barrier: {barrier_ev:.1f} eV; oxide mass: {mass_ox:.1f}")
print("IDEAL MODEL")
print(f"effective length a*: {a_eff:.3f} nm")
print(f"effective energy Ha*: {ha_eff:.5f} eV")
print(f"bulk level: {e_bulk:.6f} Ha*; wall level: {e_wall:.6f} Ha*")
print(f"binding ratio wall/bulk: {e_wall / e_bulk:.6f}")
print(f"bulk-donor binding: {bulk_ev:.5f} eV")
print(f"interface binding: {wall_ev:.5f} eV")
print(f"  the same: {wall_ev / hartree:.4e} hartree")
print(f"mean distance from charge: {mean_r * a_eff:.2f} nm")
print(f"mean height above wall: {mean_z * a_eff:.2f} nm")
print(f"  the same: {10 * mean_z * a_eff:.1f} angstrom")
print(f"degeneracies for n=2,3,4: {list(counts.values())}")
print("NEGLECTED EFFECTS, each alone unless stated")
print(f"image factor lambda: {lam:.3f}")
print(f"binding with images: {-energy['images'] * ha_eff:.4f} eV")
print(f"  simple image estimate: {-image_trial * ha_eff:.4f} eV")
print(f"  ratio to ideal interface: {energy['images'] / e_wall:.2f}")
print(f"anisotropic bulk: {-energy['aniso_bulk'] * ha_eff:.4f} eV")
print(f"anisotropic interface: {-energy['aniso_wall'] * ha_eff:.4f} eV")
print(f"  their ratio: {energy['aniso_wall'] / energy['aniso_bulk']:.3f}")
print(f"images + anisotropic mass: {-energy['both'] * ha_eff:.4f} eV")
print(f"  ratio to its bulk: {energy['both'] / energy['aniso_bulk']:.3f}")
print(f"oxide decay length: {depth_nm:.3f} nm")
print(f"soft-wall length d: {slip_nm:.3f} nm")
print(f"binding with soft wall: {-energy['soft'] * ha_eff:.4f} eV")
print(f"  ratio to ideal interface: {energy['soft'] / e_wall:.3f}")
print(f"field where eF<z> equals binding: {balance:.4f} MV/cm")
print(f"example surface field: {field_mv_cm:.2f} MV/cm")
print(f"continuum edge in that field: {edge_field * ha_eff:.4f} eV")
print(f"binding below that edge: {bind_field * ha_eff:.4f} eV")
print(f"  ratio to ideal bulk: {bind_field / -e_bulk:.3f}")
for temp in (4, 300):
    print(f"kT at {temp} K: {kt * temp:.6f} eV; "
          f"ideal binding/kT: {wall_ev / (kt * temp):.2f}")
print("success")
```

Printed output:

```
INPUTS (rough typical values)
isotropic mass: 0.30 electron masses
relative permittivity, Si: 11.7; SiO2: 3.9
Si masses: long 0.92, transverse 0.19
barrier: 3.1 eV; oxide mass: 0.5
IDEAL MODEL
effective length a*: 2.064 nm
effective energy Ha*: 0.05963 eV
bulk level: -0.500000 Ha*; wall level: -0.125000 Ha*
binding ratio wall/bulk: 0.250000
bulk-donor binding: 0.02982 eV
interface binding: 0.00745 eV
  the same: 2.7394e-04 hartree
mean distance from charge: 10.32 nm
mean height above wall: 7.74 nm
  the same: 77.4 angstrom
degeneracies for n=2,3,4: [1, 3, 6]
NEGLECTED EFFECTS, each alone unless stated
image factor lambda: 0.500
binding with images: 0.0129 eV
  simple image estimate: 0.0128 eV
  ratio to ideal interface: 1.73
anisotropic bulk: 0.0296 eV
anisotropic interface: 0.0109 eV
  their ratio: 0.368
images + anisotropic mass: 0.0176 eV
  ratio to its bulk: 0.595
oxide decay length: 0.157 nm
soft-wall length d: 0.261 nm
binding with soft wall: 0.0080 eV
  ratio to ideal interface: 1.070
field where eF<z> equals binding: 0.0096 MV/cm
example surface field: 0.10 MV/cm
continuum edge in that field: 0.0546 eV
binding below that edge: 0.0200 eV
  ratio to ideal bulk: 0.672
kT at 4 K: 0.000345 eV; ideal binding/kT: 21.63
kT at 300 K: 0.025852 eV; ideal binding/kT: 0.29
success
```
